\section*{Locating the Three-Dimensional Anderson Transition with Transfer Matrices}

\section{The decision and the model}

A conductivity calculation for an impurity band must first decide what kind of states lie at the Fermi level. Extended states allow a metallic description with a finite zero-temperature conductivity. Localized states require a hopping description, whose conductivity vanishes as the temperature goes to zero. For one electron at the band centre of a disordered three-dimensional lattice, the decision rests on the ratio of disorder to hopping energy. This note shows how to compute its critical value and how far a small calculation can be trusted.

The model is a simple cubic lattice of unit spacing with one orbital per site,
\begin{equation}
H=\sum_i \varepsilon_i |i\rangle\langle i|+t\sum_{\langle ij\rangle}\bigl(|i\rangle\langle j|+|j\rangle\langle i|\bigr).
\end{equation}
The energies $\varepsilon_i$ are independent and uniform on $[-W/2,W/2]$. There is no magnetic field, spin coupling or electron repulsion. Until the donor example, $t=1$ is the energy unit. The energy is $E=0$, the band centre.

The geometry is a long bar with an $M\times M$ cross-section, periodic sides and $N=M^2$ sites per slice. With even $M$, changing the sign of every amplitude on one sublattice changes the sign of $t$, so this sign does not matter. The bar is quasi-one-dimensional, and its disordered states decay along it at any $W>0$. The transition appears in how the decay length changes with $M$.

\section{Transfer matrix and decay length}

Let $\psi_n$ hold the $N$ amplitudes of slice $n$, and let $H_n=K+\mathrm{diag}(\varepsilon_n)$, where $K$ is the lateral hopping matrix. The Schrödinger equation on that slice is
\begin{equation}
E\psi_n=H_n\psi_n+\psi_{n+1}+\psi_{n-1}.
\end{equation}
Solving for the next slice, with $A_n=E-H_n$, gives
\begin{equation}
\begin{pmatrix}\psi_{n+1}\\ \psi_n\end{pmatrix}
=T_n\begin{pmatrix}\psi_n\\ \psi_{n-1}\end{pmatrix},\qquad
T_n=\begin{pmatrix}A_n&-1\\1&0\end{pmatrix}.
\end{equation}

The growth rates come in pairs. Define $J=\begin{pmatrix}0&1\\-1&0\end{pmatrix}$. Since $A_n$ is real and symmetric,
\begin{equation}
T_n^TJT_n=\begin{pmatrix}A_n&1\\-1&0\end{pmatrix}
\begin{pmatrix}1&0\\-A_n&1\end{pmatrix}=J.
\end{equation}
The product $P=T_L\cdots T_1$ therefore also satisfies $P^TJP=J$, or $P^{-1}=J^{-1}P^TJ$. As $J$ is orthogonal, $P^{-1}$ and $P$ have the same singular values. But those of $P^{-1}$ are the reciprocals of those of $P$, so every $s$ is accompanied by $1/s$. The Lyapunov exponents $\gamma_i=\lim_{L\to\infty}L^{-1}\ln s_i$ form pairs $\pm\gamma$. Order them as $\gamma_1\ge\dots\ge\gamma_N>0$.

The smallest positive exponent controls transmission. To see this, put a unit source on slice $L$ of an isolated bar. Since $\psi_0=0$, propagation from the first slice gives $\psi_{L+1}=D_L\psi_1$, where $D_L$ is the upper left block of $P$. The last slice has no neighbour, and its equation is $A_L\psi_L-\psi_{L-1}=1$. The left side is what the recursion calls $\psi_{L+1}$, so
\begin{equation}
D_L\psi_1=1\quad\Rightarrow\quad G_{1L}=D_L^{-1}.
\end{equation}
The norm of $G_{1L}$ is the reciprocal of the smallest singular value of $D_L$. For generic disorder that value grows as $e^{\gamma_NL}$, so
\begin{equation}
\|G_{1L}\|\sim e^{-\gamma_NL},\qquad \xi_M=\frac1{\gamma_N},\qquad \Lambda=\frac{\xi_M}{M}.
\end{equation}
This $\xi_M$ is the decay length of an amplitude; a probability decays twice as fast.

The Green function can also be built without transfer matrices. Let $G_n$ be the last diagonal block for a bar of $n$ slices. Block inversion eliminates the earlier slices, which act on slice $n$ through $G_{n-1}$:
\begin{equation}
G_n=(E-H_n-G_{n-1})^{-1},\qquad G_{1n}=G_{1,n-1}G_n,
\end{equation}
with $G_0=0$ and $G_{11}=G_1$. For one bar with $M=4$, $W=16.5$ and 4200 slices, this recursion gives a decay rate of 0.4224 per site, and the transfer matrix gives 0.4232. The logarithms of the total decay differ by about $0.0008\times4200\approx3$, a boundary term of order one.

\section{Stable extraction of the smallest exponent}

In a direct product every column turns towards the fastest-growing direction, and rounding erases $\gamma_N$. The cure is to propagate $N$ orthonormal columns for $q$ slices and then factor the result. If $B_b$ is the product of transfer matrices in block $b$,
\begin{equation}
B_bQ_{b-1}=Q_bR_b,\qquad
PQ_0=Q_m R_m\cdots R_1,
\end{equation}
where $m=L/q$. The matrices $R_b$ are upper triangular. The first $k$ columns of $PQ_0$ therefore span a volume $\prod_b\prod_{i\le k}|(R_b)_{ii}|$. From a generic start, this volume grows as $\exp[L(\gamma_1+\dots+\gamma_k)]$. Dividing the volume for $k$ by that for $k-1$ leaves
\begin{equation}
\gamma_k=\lim_{L\to\infty}\frac1L\sum_{b=1}^{m}\ln|(R_b)_{kk}|.
\end{equation}
Column $N$ supplies the required exponent.

\begin{verbatim}
for each M, each W, each independent bar:
  (X, Y) = random orthonormal 2N x N matrix
  for block = 1, 2, ...:
    repeat q times:
      e = N random numbers on [-W/2, W/2]
      Z = (E - e)*X - K X - Y    # e scales rows
      Y = X;  X = Z
    factor stack(X, Y) = Q R
    (X, Y) = upper and lower halves of Q
    after the transient: store log|R[N,N]|
  gamma = sum(stored) / slices stored
  Lambda = 1 / (M gamma)
  error of gamma: scatter of long-bin averages
fit all ln(Lambda) with the scaling form
\end{verbatim}

A bar without disorder checks the bookkeeping. A lateral mode of energy $e$ obeys $\psi_{n+1}+\psi_{n-1}=(E-e)\psi_n$. Inserting $\psi_n=e^{\gamma n}$ gives $2\cosh\gamma=E-e$. At $E=7$ and $M=4$ the largest lateral energy is 4, so the smallest exponent is $\operatorname{arccosh}(3/2)=0.962424$. The QR calculation gives the same six digits.

\paragraph{Choice of $q$.} Between factorizations the column lengths spread by roughly $e^{(\gamma_1-\gamma_N)q}$. Rounding is harmless while this factor times machine precision is small. Since $\|A_n\|\le W/2+4$ at $E=0$, the norm of $T_n$ is at most $W/2+5$. At $W=20$ this bounds $\gamma_1$ by $\ln15\approx2.7$. For $q=10$ the mean spread is then below $e^{27}\approx5\times10^{11}$, and its product with $2\times10^{-16}$ is about $10^{-4}$. On one $M=4$ bar at this disorder, $q=10$ and $q=2$ both give $\gamma_N=0.573355$.

Propagating all $2N$ columns is more demanding, because the spread is governed by $2\gamma_1$. With $q=3$, the middle pair at $W=16.5$ is $0.4231$ and $-0.4233$, as symplecticity requires up to boundary terms.

\paragraph{Cost.} A dense product $KX$ takes $2N^3$ operations per slice. Finding $R$ for a $2N\times N$ matrix takes $10N^3/3$ operations, and forming $Q$ takes as many again. The leading cost per slice is
\begin{equation}
\left(2+\frac{20}{3q}\right)N^3,
\end{equation}
or $2.7M^6$ for $q=10$. A sparse lateral product removes the first term at leading order.

The required length follows from a rough argument. Treat the bar as $L/\xi_M$ independent segments, each adding a fluctuation of order one to $\gamma_NL$. Then
\begin{equation}
\frac{\delta\gamma_N}{\gamma_N}\sim\frac{\sqrt{L/\xi_M}}{L/\xi_M}=\sqrt{\frac{\xi_M}{L}}.
\end{equation}
For $M=8$ and $W=16$, $\xi_M=0.620\times8\approx5.0$. With 8800 slices the estimate is 2.4\%, close to the measured $0.013/0.620=2.1\%$. At the transition $\xi_M\propto M$, so a fixed relative error $\delta$ needs $L\propto M/\delta^2$ and a total work of order $M^7/\delta^2$.

\section{Finite-size scaling}

Two limits explain why $\Lambda$ is useful. Deep in the insulator, $\xi_M$ approaches the bulk length $\xi_\infty$, so $\Lambda\simeq\xi_\infty/M$ falls with $M$. Deep in the metal, a bar localizes when its dimensionless conductance, of order $\sigma M^2/\xi_M$, drops to about one. Hence $\xi_M\propto\sigma M^2$, and $\Lambda\propto\sigma M$ rises. Between them lies a disorder at which $\Lambda$ does not depend on $M$ for large $M$.

One-parameter scaling is the hypothesis that, for large $M$ near the transition, size and disorder enter through $M/\xi_\infty$ alone, with $\xi_\infty\propto|W-W_c|^{-\nu}$. Raising this ratio to the power $1/\nu$ gives
\begin{equation}
(M/\xi_\infty)^{1/\nu}\propto |W-W_c|M^{1/\nu}.
\end{equation}
A bar of finite width has no phase transition, so $\Lambda$ is taken as smooth in $W$ through $W_c$. With the signed variable $x$, the expansion to second order is
\begin{equation}
\ln\Lambda=\ln\Lambda_c+a_1x+a_2x^2,\qquad
x=(W-W_c)\left(\frac M6\right)^{1/\nu}.
\label{fit}
\end{equation}
The reference size 6 merely rescales $a_1$ and $a_2$. This form leaves out corrections to scaling, which die away as $M$ grows, and any nonlinear dependence of the scaling variable on $W$.

Since $\ln\Lambda=-\ln M-\ln\gamma_N$, each point has the error $\delta\ln\Lambda=\delta\gamma_N/\gamma_N$. The first 200 slices of each bar are discarded. The rest are averaged in bins of 200 slices, much longer than the largest $\xi_M$ in the data, which is $1.172\times8\approx9.4$ sites. Each $W$ has its own random numbers, so the errors at different $W$ are independent.

\section{Results for small bars}

The fit uses $M=4,6,8$ and the eight integer values of $W$ from 13 to 20. Brackets give one standard error in the last digits.
\begin{center}
\begin{tabular}{cccc}
$W$ & $M=4$ & $M=6$ & $M=8$\\ \hline
13 & 0.895(8) & 1.001(17) & 1.172(30)\\
14 & 0.785(7) & 0.845(13) & 0.900(27)\\
15 & 0.686(5) & 0.724(11) & 0.744(18)\\
16 & 0.613(5) & 0.633(9) & 0.620(13)\\
17 & 0.555(4) & 0.548(6) & 0.533(12)\\
18 & 0.509(3) & 0.478(5) & 0.473(10)\\
19 & 0.464(3) & 0.437(5) & 0.402(8)\\
20 & 0.435(3) & 0.393(4) & 0.362(6)
\end{tabular}
\end{center}
At $W=13$ the wider bar has the larger $\Lambda$; at $W=20$ the order is reversed. Doubling $M$ multiplies $\Lambda$ by 1.31 and 0.83 respectively, not by the limiting factors 2 and $1/2$. These data belong to the crossover region.

The weighted fit gives
\begin{equation}
W_c=16.10\pm0.12,\quad \nu=1.45\pm0.07,\quad \Lambda_c=0.612\pm0.008,
\end{equation}
with $a_1=-0.1406$ and $a_2=0.00727$. The errors are statistical. The fit has $\chi^2=18.6$ for 19 degrees of freedom. A quadratic in $W$ with no size dependence has $\chi^2=427.2$, so the data clearly require the size effect.

Large-scale calculations for this model place the transition near $W_c=16.5$. The present value is 2.4\% lower, a difference of more than three statistical errors. The good $\chi^2$ does not remove this discrepancy: a smooth size correction, or a term missing from the fitted form, can be absorbed by the fitted parameters. The acceptance test allowed three standard errors plus 0.5 for such effects, 0.86 in all. The calculation thus recovers the accepted value to within a few per cent, but 0.12 must not be quoted as its total error.

The sensitivity is easily traced. At $W_c$ the slope of $\ln\Lambda$ is $a_1(M/6)^{1/\nu}$, which is $-0.106$ for $M=4$ and $-0.171$ for $M=8$. The curves separate by 0.065 per unit of $W$, so a 2\% shift of one curve moves their crossing by $0.02/0.065\approx0.3$. Corrections to scaling of this size, if they have the right sign, could account for most of the discrepancy. That they are its cause is a conjecture, since three small sizes cannot establish it. The form of the scaling variable matters as well. Replacing $W-W_c$ in equation~(\ref{fit}) by $(W-W_c)+g(W-W_c)^2$ and refitting the tabulated data lowers $\chi^2$ by 7 for one more parameter, with $g=-0.043\pm0.018$, and gives $W_c=16.32\pm0.15$ and $\nu=1.51$. About half of the discrepancy thus depends on assuming a linear scaling variable over this wide window.

Two further estimates need care. Without $M=4$, and with $\nu$ held at its fitted value, $W_c=16.06\pm0.32$. This agrees with the full fit but is too uncertain to reveal a drift. A straight line through $\ln\Lambda_8-\ln\Lambda_4$ crosses zero at $W=16.62$, apparently closer to the accepted value. Curvature explains this. With $w=W-16.10$, equation~(\ref{fit}) predicts the difference
\begin{equation}
-0.0651\,w+0.00665\,w^2 .
\end{equation}
Over the eight disorders $w$ has mean 0.40 and variance 5.25. For equally spaced points the unweighted least-squares line through $w^2$ has slope $2\times0.40=0.80$. Its value at $w=0$ is $(5.25+0.40^2)-0.80\times0.40=5.09$. The line through the difference is therefore
\begin{equation}
(-0.0651+0.0053)w+0.0338,
\end{equation}
with its zero at $w\approx0.57$, or $W\approx16.67$. The straight-line crossing is biased upwards and does not independently support 16.5.

Level statistics give another view of the change from weak to strong disorder. For neighbouring gaps, let $r$ be the smaller divided by the larger. Uncorrelated levels have independent exponential gaps, for which $p(r)=2/(1+r)^2$ and
\begin{equation}
\langle r\rangle=\int_0^1\frac{2r\,dr}{(1+r)^2}=2\ln2-1=0.386.
\end{equation}
Cubes of $8^3$ sites give 0.396 at $W=40$, near this value, and 0.531 at $W=10$, where states that spread through the cube repel one another in energy. Values at a single size do not prove a transition. A square lattice of $22^2$ sites gives 0.53 at $W=6$ and 0.39 at $W=40$, although all its states are localized in the infinite system. Only the dependence on size can separate the two cases.

\section{From hopping units to a donor band}

Consider hydrogenic donors in a semiconductor with relative permittivity 10 and isotropic mass $0.4m_e$, rough values for n-type SiC. The donor Bohr radius is $a=1.32$ nm, the binding energy is 54.4 meV, and the effective Hartree energy $E_H^*$ is twice that, 108.8 meV. Let $x=d/a$ now denote the donor spacing.

For two donors, use the $1s$ orbitals $\psi_a$ and $\psi_b$ with overlap $S$. In effective Hartree units, each orbital solves its own one-centre problem with energy $E_1$. The other centre adds $-J_1$ to the diagonal element:
\begin{equation}
h_{aa}=E_1-J_1,\qquad h_{ab}=E_1S-K_1,
\end{equation}
where $J_1=\int\psi_a^2/r_b$ and $K_1=\int\psi_a\psi_b/r_a$. The even and odd levels are $E_\pm=(h_{aa}\pm h_{ab})/(1\pm S)$. In this two-orbital approximation, half their separation is the hopping magnitude,
\begin{equation}
\frac{t}{E_H^*}=\frac{E_--E_+}{2}=\frac{Sh_{aa}-h_{ab}}{1-S^2}
=\frac{K_1-SJ_1}{1-S^2},
\end{equation}
because the terms in $E_1$ cancel. The integrals, confirmed by quadrature at $x=4$, are
\begin{align}
S&=(1+x+x^2/3)e^{-x},\qquad K_1=(1+x)e^{-x},\\
J_1&=1/x-(1+1/x)e^{-2x}.
\end{align}

The disorder needs an assumption. In a compensated sample, charged donors and acceptors shift the levels. Take the half-width of the box as the Coulomb energy at one spacing, so $W=2E_H^*/x$. Assume also that the Fermi level lies at the band centre, where the critical ratio was computed. This is a simplification, since compensation removes electrons and lowers the Fermi level. Setting $W/t=16.10$ gives $x=4.74$ and $d=6.26$ nm. The critical density is
\begin{equation}
n_c=d^{-3}=(6.26\times10^{-7}\,\mathrm{cm})^{-3}=4.1\times10^{18}\ \mathrm{cm^{-3}}.
\end{equation}
Here $t=2.86$ meV and $W=16.10\times2.86=46$ meV. The exact splitting of a donor pair at this spacing is about 10\% larger, which would lower $n_c$ to about $3.7\times10^{18}$ cm$^{-3}$. The lattice model also treats neighbouring orbitals as orthogonal, although $S=0.12$ here. As the density rises from this value, $t$ at first grows faster than $W\propto1/d$. The ratio $W/t$ falls from 16.10 to about 5 at $x=2$, so denser donors in this range lie on the metallic side of this model. At spacings near the Bohr radius the trend reverses, because $W$ diverges as $x\to0$ while $t$ stays finite. Orbitals of isolated donors are no longer a sound basis there.

The metal-insulator transition in nitrogen-doped 4H-SiC lies roughly at $10^{19}$ cm$^{-3}$, so the model density is low by a factor of two or three. One assumption that clearly fails is the neglect of repulsion. Two electrons in the unrelaxed $1s$ orbital of one donor repel with $U=\frac58E_H^*=68$ meV, or 24 times $t$ and twice the model's clean band width, $12t=34$ meV. Letting the electrons adjust to each other lowers $U$ to about 51 meV, still 18 times $t$. Mott's rough criterion $n^{1/3}a\approx0.25$ gives $(0.25/1.32\times10^{-7}\,\mathrm{cm})^3\approx7\times10^{18}$ cm$^{-3}$, a shift by a factor of 1.7. The mass matters as much: at fixed $x$ and permittivity, masses of 0.3 and $0.5m_e$ give $1.7$ and $8.0\times10^{18}$ cm$^{-3}$. So does the assumed disorder: half or twice the box width gives about $2.1$ or $11\times10^{18}$ cm$^{-3}$. Agreement or disagreement with experiment within such a range therefore cannot be traced to one assumption. The calculated density is a scale for disorder-driven localization, not a prediction for a device.

Donor positions are also random. At this density the mean nearest-neighbour distance is 3.47 nm, where the hopping is $4.8t$; on the regular lattice, second-neighbour hopping is $0.20t$. The critical ratio for site-energy disorder alone does not cover such a spread, and its effect on $n_c$ was not calculated. Temperature limits what can be observed: $k_BT$ equals $t$ at 33 K. At 300 K it is 26 meV, about half the binding energy, so carriers excited to the conduction band can mask impurity-band transport.

\section{Failure modes}

\begin{itemize}
\item With $M=2$, periodic wrapping connects each lateral pair twice. Use $M\ge3$, and even $M$ if sublattice symmetry is to be kept.
\item If bins are not much longer than $\xi_M$, their averages can be correlated and their scatter can misstate the error. Check that the error stays the same when the bins are lengthened, above all for wide bars on the metallic side, where $\xi_M$ is longest.
\item Reusing one set of random numbers for all $W$ gives smooth curves but correlated errors. The fit then needs the full covariance matrix.
\item A wide disorder window improves the slopes but can strain the quadratic expansion. Repeat the fit with narrower windows and higher orders. Here the tabulated data from $W=14$ to 18 alone give $W_c=16.23\pm0.17$. This shift is comparable with the statistical errors, so it does not by itself show that the expansion fails. A cubic term in $x$ leaves $W_c$ at 16.09, whereas a nonlinear scaling variable moves it to 16.32, so both extensions should be tried.
\item For a total error well below 0.5 in $W_c$, add larger $M$, fit a correction that decays with $M$, and either narrow the window or allow a nonlinear scaling variable. Longer small bars reduce the statistical error alone.
\item A magnetic field makes the hopping complex. Transposes in the symplectic relation become adjoints, and the critical disorder and exponent must be determined afresh.
\end{itemize}

\section*{Values computed for the example and the checks}
\begin{verbatim}
Clean bar E=7t, smallest gamma: QR 0.962424, formula 0.962424 per site
W=20t, M=4: gamma with q=10 0.573355, q=2 0.573355 per site
W=16.5t, M=4 middle pair: 0.4231, -0.4233 per site
Same bar, 4200 slices: gamma from QR 0.4232, Green function 0.4224 per site
Mean spacing ratio, 8x8x8 cubes: W=10t 0.531, W=40t 0.396
Spacing ratio of uncorrelated levels: 0.386
M=4: 10 bars per W, 40000 slices used, mean error of Lambda 0.7 %
M=6: 5 bars per W, 20000 slices used, mean error of Lambda 1.3 %
M=8: 2 bars per W, 8800 slices used, mean error of Lambda 2.2 %
W/t   Lambda(M=4)     Lambda(M=6)     Lambda(M=8)
  13  0.895 +- 0.008  1.001 +- 0.017  1.172 +- 0.030
  14  0.785 +- 0.007  0.845 +- 0.013  0.900 +- 0.027
  15  0.686 +- 0.005  0.724 +- 0.011  0.744 +- 0.018
  16  0.613 +- 0.005  0.633 +- 0.009  0.620 +- 0.013
  17  0.555 +- 0.004  0.548 +- 0.006  0.533 +- 0.012
  18  0.509 +- 0.003  0.478 +- 0.005  0.473 +- 0.010
  19  0.464 +- 0.003  0.437 +- 0.005  0.402 +- 0.008
  20  0.435 +- 0.003  0.393 +- 0.004  0.362 +- 0.006
Fit: W_c = 16.10 +- 0.12 t
Fit: nu = 1.45 +- 0.07
Fit: Lambda_c = 0.612 +- 0.008
Fit: a1 = -0.1406, a2 = 0.00727
chi2 = 18.6 for 19 degrees of freedom; without size dependence 427.2
Direct crossing of M=4 and M=8: W = 16.62 t
Without M=4, nu held: W_c = 16.06 +- 0.32 t
Donor model input: permittivity 10, mass 0.4 m_e
Donor Bohr radius 1.32 nm, binding energy 54.4 meV
Critical spacing 6.26 nm = 4.74 Bohr radii
Critical donor density 4.07e+18 cm^-3
Hopping 2.86 meV, critical box width 46.0 meV
On-site repulsion 68.0 meV = 23.8 t; clean band width 34.3 meV
Random sites: mean nearest distance 3.47 nm, hopping there 4.8 t
Second-neighbour hopping 0.20 t
Critical density with mass 0.3 m_e: 1.72e+18 cm^-3
Critical density with mass 0.5 m_e: 7.95e+18 cm^-3
kT at 300 K 25.9 meV; kT equals t at 33 K
\end{verbatim}
